\section*{Choosing the image–cosine crossover for electromigration stress in a finite line}

\section{The decision}

Suppose an electronic-structure calculation has supplied a migration barrier and an effective charge, and you now want the time at which a metal line under current reaches a critical stress. The stress can be summed over images of the line's ends or over cosine modes. You must choose how many image pairs $K$ to keep, how many cosines $N$, and when to switch from one sum to the other. A poor switch can spoil a result although both sums are correct.

Electronic-structure programs offer a closely related setting, the splitting parameter that divides a periodic Coulomb sum into real-space and reciprocal-space parts. Section~\ref{sec:ewald} shows that the same balance fixes its leading value.

For the line, these settings follow from the bounds below. Errors are absolute errors in $s$, the stress divided by $GL$ as defined in the next section.

\begin{center}
\begin{tabular}{ccccc}
tolerance & $K$ & $N$ & switch $\tau_*$ & bound $E_*$\\
$10^{-3}$ & 1 & 1 & 0.0568 & $2.9\times10^{-4}$\\
$10^{-6}$ & 1 & 3 & 0.0229 & $1.3\times10^{-7}$\\
$10^{-9}$ & 2 & 3 & 0.0460 & $1.8\times10^{-12}$\\
$10^{-12}$ & 2 & 4 & 0.0356 & $2.2\times10^{-15}$
\end{tabular}
\end{center}

\section{What is being summed}

The line occupies $0\le x\le L$, with the cathode at $x=0$. Electrons push atoms towards the anode with force $F=eZ^*\rho j$, where $Z^*>0$ is the magnitude of the effective charge, $\rho$ the resistivity and $j$ the current density. Tension $\sigma$ is positive and lowers the chemical potential of an atom of volume $\Omega$ by $\Omega\sigma$. With atomic density $C\simeq1/\Omega$ and uniform diffusivity $D$, the atomic flux is
\begin{equation}
J=\frac{D}{\Omega kT}\left(\Omega\frac{\partial\sigma}{\partial x}+F\right).
\end{equation}
Atoms are conserved, $\partial C/\partial t=-\partial J/\partial x$. Losing atoms creates tension through an effective modulus $B$: $dC/C=-d\sigma/B$. Hence
\begin{equation}
\frac{\partial\sigma}{\partial t}=-\frac BC\frac{\partial C}{\partial t}
=B\Omega\frac{\partial J}{\partial x}
=\kappa\frac{\partial^2\sigma}{\partial x^2},\qquad
\kappa=\frac{DB\Omega}{kT}.
\end{equation}
The uniform force drops out of the derivative but remains in the boundary conditions. Blocked ends have $J=0$, so $\partial\sigma/\partial x=-G$ there, with $G=F/\Omega$.

Set $\xi=x/L$, $\tau=\kappa t/L^2$ and $s=\sigma/(GL)$. For zero initial stress,
\begin{equation}
s_\tau=s_{\xi\xi},\qquad s_\xi(0,\tau)=s_\xi(1,\tau)=-1,\qquad s(\xi,0)=0.
\label{eq:problem}
\end{equation}
A uniform initial stress is simply added to $\sigma$, because it satisfies the diffusion equation and has no slope. A nonuniform one needs its own transient, which the sums below do not contain.

\section{Two forms of one solution}

\subsection{Images}

Let $\hat s=\int_0^\infty e^{-p\tau}s\,d\tau$ and $q=\sqrt p$, with $p>0$. Equation~\eqref{eq:problem} becomes $\hat s''=q^2\hat s$ with $\hat s'=-1/p$ at both ends. Write the general solution as $a\sinh[q(\tfrac12-\xi)]+b\cosh[q(\tfrac12-\xi)]$. Its end slopes are $-qa\cosh(q/2)\mp qb\sinh(q/2)$. They are equal only if $b=0$, and then $a=1/[pq\cosh(q/2)]$. Multiplying numerator and denominator by $e^{-q/2}$ gives
\begin{align}
\hat s&=\frac{\sinh[q(1/2-\xi)]}{p^{3/2}\cosh(q/2)}
=\frac{e^{-q\xi}-e^{-q(1-\xi)}}{p^{3/2}(1+e^{-q})}\nonumber\\
&=\sum_{k=0}^{\infty}(-1)^k
\frac{e^{-q(k+\xi)}-e^{-q(k+1-\xi)}}{p^{3/2}}.
\end{align}
The last step is the geometric series, convergent since $e^{-q}<1$.

To invert a term, define
\begin{equation}
\operatorname{ierfc}z=\int_z^\infty\operatorname{erfc}u\,du
=\frac{e^{-z^2}}{\sqrt\pi}-z\operatorname{erfc}z,\qquad
h_a(\tau)=2\sqrt\tau\,\operatorname{ierfc}\frac{a}{2\sqrt\tau}.
\end{equation}
With $z=a/(2\sqrt\tau)$ and $\operatorname{ierfc}'z=-\operatorname{erfc}z$,
\begin{equation}
\frac{dh_a}{d\tau}=\frac{\operatorname{ierfc}z+z\operatorname{erfc}z}{\sqrt\tau}
=\frac{e^{-a^2/4\tau}}{\sqrt{\pi\tau}}.
\label{eq:hdot}
\end{equation}
Put $\tau=u^2$ in the transform of this derivative and complete the square:
\begin{equation}
\int_0^\infty\frac{e^{-p\tau-a^2/4\tau}}{\sqrt{\pi\tau}}d\tau
=\frac{2e^{-qa}}{\sqrt\pi}\int_0^\infty e^{-w^2}du,\qquad w=qu-\frac a{2u}.
\end{equation}
The substitution $u\to a/(2qu)$ reverses the sign of $w$ and turns $du$ into $a\,du/(2qu^2)$. Averaging the two forms of the integral gives
\begin{equation}
\int_0^\infty e^{-w^2}du
=\frac12\int_0^\infty\left(1+\frac a{2qu^2}\right)e^{-w^2}du
=\frac1{2q}\int_{-\infty}^{\infty}e^{-w^2}dw=\frac{\sqrt\pi}{2q},
\end{equation}
because $dw=q[1+a/(2qu^2)]du$. The derivative therefore transforms to $e^{-qa}/q$. Since $h_a(0)=0$, dividing by $p$ gives $\hat h_a=e^{-qa}/p^{3/2}$; the case $a=0$ follows by continuity. Thus
\begin{equation}
s=\sum_{k=0}^{\infty}(-1)^k\left[h_{k+\xi}(\tau)-h_{k+1-\xi}(\tau)\right].
\label{eq:images}
\end{equation}
Termwise inversion is allowed because the transforms of the positive functions $h_a$ form an absolutely convergent series.

At early times the first term dominates at the cathode: $s(0,\tau)\simeq2\sqrt{\tau/\pi}$, or $\sigma\simeq2G\sqrt{\kappa t/\pi}$. The length has cancelled, since the cathode has not yet felt the other end.

\subsection{Cosines}

At late times $s$ approaches $\tfrac12-\xi$, the straight profile with slope $-1$ and zero mean. The mean stays zero because no atoms enter or leave. The remainder has zero slope at the ends, so it expands in $\cos(n\pi\xi)$, each mode decaying as $e^{-n^2\pi^2\tau}$. Cancelling the straight profile at $\tau=0$ requires the coefficients
\begin{align}
c_n&=2\int_0^1\left(\tfrac12-\xi\right)\cos(n\pi\xi)\,d\xi
=\frac2{n\pi}\int_0^1\sin(n\pi\xi)\,d\xi\nonumber\\
&=\frac{2[1-(-1)^n]}{n^2\pi^2}.
\end{align}
The boundary term of the integration by parts vanishes with the sine. Even coefficients vanish too, so
\begin{equation}
s=\frac12-\xi-\frac4{\pi^2}\sum_{n=1,3,\ldots}
\frac{\cos(n\pi\xi)}{n^2}e^{-n^2\pi^2\tau}.
\label{eq:cosines}
\end{equation}
Equations~\eqref{eq:images} and~\eqref{eq:cosines} are the same function. The difference $v$ of two solutions of \eqref{eq:problem} has zero end slopes and obeys $\frac{d}{d\tau}\int v^2d\xi=-2\int v_\xi^2d\xi\le0$; starting from zero, it stays zero.

\section{Bounds that can be trusted}

\subsection{Omitted images}

Keep the pairs $k=0,\ldots,K-1$. The omitted part is $(-1)^K(A-B)$, where
\begin{equation}
A=h_{K+\xi}-h_{K+1+\xi}+\cdots,\qquad
B=h_{K+1-\xi}-h_{K+2-\xi}+\cdots .
\end{equation}
Since $\partial h_a/\partial a=-\operatorname{erfc}z<0$, both series alternate with positive decreasing terms. Each therefore lies between zero and its first term. The difference of two nonnegative numbers is no larger in magnitude than the larger one, and both first distances are at least $K$. Hence, at every position,
\begin{equation}
|\text{image error}|\le E_I=h_K(\tau)
=2\sqrt\tau\,\operatorname{ierfc}\frac K{2\sqrt\tau}.
\end{equation}

\subsection{Omitted cosines}

Keep $N$ odd modes, so the first omitted index is $m=2N+1$. Replace $|\cos|$ by one. Successive terms of the remaining positive series have the ratio
\begin{equation}
\frac{n^2}{(n+2)^2}e^{-4(n+1)\pi^2\tau}\le e^{-4(m+1)\pi^2\tau},\qquad n\ge m,
\end{equation}
because $(n+2)^2-n^2=4(n+1)$. A geometric series with this largest ratio gives
\begin{equation}
|\text{cosine error}|\le E_C=
\frac{4e^{-m^2\pi^2\tau}}
{\pi^2m^2\left[1-e^{-4(m+1)\pi^2\tau}\right]}.
\end{equation}

\subsection{One crossing}

By \eqref{eq:hdot}, $E_I$ rises with $\tau$, from zero and without limit. $E_C$ falls from infinity to zero, since its numerator decreases and its denominator increases. They meet once, at $\tau_*$. Use images before $\tau_*$ and cosines from $\tau_*$ onwards. The truncation error is then at most $E_*=E_I(\tau_*)=E_C(\tau_*)$ at all times and positions. Moving the switch either way raises the larger of the two bounds in use, so $\tau_*$ is the best switch by this criterion.

The bounds and the sums were tested against numerical inversion of $\hat s$, for four pairs $(K,N)$, at half, one and two times $\tau_*$ and at four positions. All errors respected the bounds within a rounding allowance of $2\times10^{-15}$. At the cathode and $\tau=\tau_*$ both actual errors exceeded 99\% of $E_*$. For $K=N=1$, for example, errors and bound are all $2.90\times10^{-4}$. At the ends of the line there is thus little slack to remove at the switch; inside the line the image error can be far smaller than its bound.

\section{How to choose the setting}

\subsection{A formula for a first guess}

Interchanging the integrations in $\operatorname{ierfc}$ and setting $u=z+y$ gives, for large $z$,
\begin{align}
\operatorname{ierfc}z&=\frac2{\sqrt\pi}\int_z^\infty(u-z)e^{-u^2}du\nonumber\\
&=\frac{2e^{-z^2}}{\sqrt\pi}\int_0^\infty y\,e^{-2zy-y^2}dy
\simeq\frac{e^{-z^2}}{2\sqrt\pi z^2}.
\end{align}
The neglected $y^2$ matters at relative order $1/z^2$. The leading exponents of the two bounds are thus $-K^2/4\tau$ and $-m^2\pi^2\tau$. Equating them gives
\begin{equation}
\tau_0=\frac K{2\pi m},\qquad z_0^2=\frac{K^2}{4\tau_0}=\frac{\pi Km}2.
\label{eq:guess}
\end{equation}
The prefactors there are $P_I=K/(2\sqrt\pi z_0^3)$, using $2\sqrt{\tau_0}=K/z_0$, and $P_C=4/(\pi^2m^2)$. If the true crossing is $\tau_0e^\delta$, equality of the bounds with these prefactors requires $2z_0^2\sinh\delta=\ln(P_C/P_I)$, so $\delta$ is small when $z_0^2$ is large. Multiplying the two bounds gives $E_*^2\simeq P_IP_Ce^{-2z_0^2\cosh\delta}$. Setting $\cosh\delta\simeq1$,
\begin{equation}
E_*\simeq e^{-\pi Km/2}
\left[\frac K{2\sqrt\pi z_0^3}\,\frac4{\pi^2m^2}\right]^{1/2}.
\end{equation}
For $K=2$, $N=4$ this predicts $\tau_*=0.0354$ and $E_*=2.28\times10^{-15}$; solving for the crossing gives 0.0356 and $2.23\times10^{-15}$. For the nine pairs with $K=2,3,4$ and $N=2,4,6$, the solved $E_*$ was tested to differ from this estimate by less than a fraction $1.5/z_0^2$ of the estimate.

\subsection{Cost and tolerance}

An image pair needs two values of $\operatorname{ierfc}$. If one such value costs as much as one cosine term, the worst cost per point is $\max(2K,N)$, as one branch is evaluated at a time. For a tolerance $\varepsilon$, solve for $\tau_*$ for each small pair, discard pairs with $E_*>\varepsilon$, and take the cheapest, breaking ties by $2K+N$. The table in the first section came from this search over $K\le6$, $N\le20$. Other costs may change the chosen pair but not its guarantee. The bound in the third row is far below its tolerance because the pair $K=N=2$, which has the same worst cost and would win the tie-break, gives $1.8\times10^{-9}$ and misses.

With $2K=N=c$, the exponent is $\pi c(2c+1)/4$. It grows quadratically with cost, which is why so few terms suffice. A single sum used outside its range is expensive: a bound of $10^{-12}$ takes 626 cosines at $\tau=10^{-6}$, or 32 image pairs at $\tau=10$.

The switch need not be placed precisely. For $K=2$, $N=4$, any value from 0.028 to 0.044 keeps both bounds below $10^{-12}$. Using the images up to $\tau=0.1$ instead raises their bound to $7\times10^{-7}$; starting the cosines at 0.01 raises theirs to $1.7\times10^{-6}$.

Three cautions apply. First, rounding, of order $10^{-16}$ in $s$, is not included in $E_*$, so asking for much less than $10^{-15}$ in double precision gains nothing. Second, the guarantee is absolute: near the middle of the line, where $s$ vanishes by symmetry, it promises no relative accuracy. Third, the two branches may differ by up to $2E_*$ at the switch. If you differentiate the stress numerically across it, choose a tight pair.

\subsection{The Coulomb-sum counterpart}
\label{sec:ewald}

In a periodic Coulomb sum, $1/r$ is split into $\operatorname{erfc}(\eta r)/r$, summed in real space, and $\operatorname{erf}(\eta r)/r$, summed over wavevectors. The second part is the potential of a unit Gaussian charge proportional to $e^{-\eta^2r^2}$, whose Fourier coefficient is $(4\pi/k^2)e^{-k^2/4\eta^2}$. With cutoffs $R$ and $k_c$, the leading exponents are $-\eta^2R^2$ and $-k_c^2/4\eta^2$. Equating them gives $\eta^2=k_c/(2R)$. This is \eqref{eq:guess} with $\tau=1/(4\eta^2)$, $R=K$ and $k_c=\pi m$.

For one geometry the correspondence is exact. A plane of unit surface charge at distance $a$ has the real-space part $2\pi\int_a^\infty\operatorname{erfc}(\eta u)\,du=(2\pi/\eta)\operatorname{ierfc}(\eta a)=2\pi h_a$. For planes at the integers $\xi=k$ with charges $(-1)^k$, the real-space sum is therefore $2\pi$ times \eqref{eq:images}, the reciprocal sum is $2\pi$ times the cosine series subtracted in \eqref{eq:cosines}, and their total is the potential $2\pi(\tfrac12-\xi)$. The use differs: the Coulomb calculation adds both parts, so its truncation error is at most $2\pi(E_I+E_C)$, or $2\pi\times2E_*$ at $\tau_*$, whereas for the stress each sum is complete and you select one. For a lattice of point charges only the exponents carry over. Lattice multiplicities and charges change the prefactors, so $E_*$ is not an error bound for such a sum.

\section{A worked line}

Take $L=50\,\mu$m, $j=1$ MA/cm$^2$, $T=573$ K, $D=10^{-12}$ cm$^2$/s, $B=20$ GPa, $Z^*=1$, $\rho=4\,\mu\Omega$\,cm, $\Omega=0.0118$ nm$^3$ and a critical stress of 100 MPa. The force is $F=4.0\times10^{-4}$ eV/$\mu$m, so $G=F/\Omega=5.43$ MPa/$\mu$m and $GL=5.43\times50\simeq272$ MPa. With $kT=0.0494$ eV, $\kappa=2.98\times10^{-11}$ cm$^2$/s and $L^2/\kappa=233$ h. For $K=2$, $N=4$ the switch falls at $0.0356\times233=8.3$ h.

The cathode stress is 20.1 MPa after 1 h, 63.5 MPa after 10 h and 134.2 MPa after 100 h. It tends to $GL/2=135.8$ MPa. A line that starts unstressed can reach a critical stress $\sigma_c$ only if $GL/2>\sigma_c$, that is
\begin{equation}
jL>\frac{2\Omega\sigma_c}{eZ^*\rho}=3.7\times10^3\ \text{A/cm}.
\end{equation}
Here $jL=5000$ A/cm, so the critical stress is reached. It corresponds to $s_c=100/271.6=0.3682$. Keeping one cosine in \eqref{eq:cosines} at $\xi=0$ and solving for time,
\begin{equation}
\tau_c\simeq\frac1{\pi^2}\ln\frac{4/\pi^2}{1/2-s_c}
=\frac1{\pi^2}\ln\frac{0.4053}{0.1318}\simeq0.114,
\end{equation}
or 26.5 h.

The bound turns this estimate into a bracket. The cathode stress rises monotonically, since \eqref{eq:cosines} gives $s_\tau(0,\tau)=4\sum_{n\,\mathrm{odd}}e^{-n^2\pi^2\tau}>0$. Where the truncated stress plus $E_C$ equals $s_c$, the true stress is at most $s_c$, so that time is a lower limit. Truncated stress minus $E_C$ gives an upper limit in the same way. With one cosine the limits are 2.4 s apart. The solution lies almost at the upper one, because at the cathode all omitted cosines lower $s$ and their sum nearly fills the bound.

A finite-volume calculation with 100 cells, built from the atomic flux rather than from either series, gave 26.502 h against 26.504 h. Its profile at that time differed by at most $1.6\times10^{-5}GL$. The tests required agreement within $10^{-3}$, relative for the time and in units of $GL$ for the profile.

\section{When the model, not the sum, sets the error}

The parameters are illustrative values for a copper damascene line in an accelerated test, not data for one line. The diffusivity can depend on interfaces and grain structure, and at fixed other parameters the time scales as $1/D$. An error of 0.05 eV in the barrier therefore changes the time by a factor $e^{0.05/0.0494}\simeq2.75$. A $Z^*$ lower by 10\% raises $s_c$ to 0.409 and lengthens the time by 33\%; below $Z^*\simeq0.74$ the critical stress is never reached. Among the model assumptions sized here, as distinct from these input errors, zero initial stress is the most damaging: an initial tension of 20 MPa shortens the time from 26.5 to 16.0 h, by 39\%. Letting $D$ grow as $e^{\Omega\sigma/kT}$ raises it by 16\% where the stress is 100 MPa, but shortens the computed time by only 2\%. Joule heating through 500 nm of insulator of conductivity 0.3 W/(m\,K), for metal 100 nm thick and no lateral spreading, is 0.7 K. With a 0.9 eV barrier this raises $\kappa$ by 2\%.

At a use temperature of 378 K, changing only $D$ and $T$ makes $L^2/\kappa$ about 210 years. This is a diffusion time, not a lifetime: current, resistivity and initial stress would also change. Leaking ends, nonuniform microstructure, slow vacancy sources and void growth lie outside the model, and their effects are not sized here.

For this line, even $K=N=1$ limits the truncation error to $2.9\times10^{-4}\times272\simeq0.08$ MPa, far below the effect of a 20 MPa initial tension. That pair is enough for a stress estimate. The tighter pairs serve numerical differentiation, comparison of solvers and fits in which a jump at the switch would be harmful; they do not make the material parameters better known. The numerical output below gives the remaining values.

\section*{Computed results}
\begin{verbatim}
Bounds at crossover: K, N, tau*, bound, actual image and cosine errors at xi=0
  1 1 0.05681 2.897e-04 2.897e-04 2.897e-04
  1 2 0.03258 5.238e-06 5.238e-06 5.236e-06
  2 2 0.06497 1.769e-09 1.769e-09 1.769e-09
  2 3 0.04595 1.846e-12 1.846e-12 1.846e-12
Asymptotic estimate for K=2, N=4: tau*=0.03537, error=2.277e-15
Selection: tolerance, K, N, tau*, guaranteed error, largest sampled error
  1e-03 1 1 0.05681 2.897e-04 2.882e-04
  1e-06 1 3 0.02292 1.271e-07 1.257e-07
  1e-09 2 3 0.04595 1.846e-12 1.805e-12
  1e-12 2 4 0.03557 2.229e-15 2.137e-15
Admissible crossover window for 1e-12: tau = 0.02794 to 0.04477
Same K: image bound if used up to tau=0.1: 7.114e-07
Same N: cosine bound if used from tau=0.01: 1.721e-06
Cosines alone at tau=1e-6 for bound 1e-12: 626 terms
Images alone at tau=10 for bound 1e-12: 32 pairs
Inputs: L=50 um, j=1.0 MA/cm2, T=573 K, D=1.0e-12 cm2/s
Inputs: B=20 GPa, Z*=1.0, rho=4.0 uOhm cm, Omega=0.0118 nm3
Critical stress (input): 100 MPa
kT = 0.04938 eV; wind force = 4.000e-04 eV/um
G = 5.4311 MPa/um; kappa = 2.9831e-11 cm2/s
G*L = 271.555 MPa; final cathode stress = 135.778 MPa
L^2/kappa = 232.790 h; crossover time = 8.2813 h
Guaranteed stress error = 6.054e-07 Pa
j*L = 5000 A/cm; threshold for critical stress = 3682.5 A/cm
Time(h), tau, branch, stress at x=0 and x=10 um (MPa), log10(bound/GL)
  0.1 0.000430 image 6.3508 0.0000 -1016.3
  1 0.004296 image 20.0831 0.2772 -104.9
  5 0.021479 image 44.9072 10.0196 -23.0
  10 0.042957 cosine 63.4821 23.2795 -17.2
  30 0.128872 cosine 104.9291 56.5097 -47.0
  100 0.429573 cosine 134.1916 80.1834 -151.4
  1000 4.295726 cosine 135.7777 81.4666 -1493.7
Critical s = 0.368249; critical tau = 0.11385362
Time to critical stress = 26.50393 h
One-cosine bracket = 26.50328 to 26.50393 h; width = 2.353 s
Finite-volume critical time = 26.5022 h; largest profile difference = 1.63e-05 GL
Stress-dependent D: local factor at critical stress = 1.1609
  critical time = 25.937 h, change = -2.13 %
Initial tension 20 MPa: critical time = 16.041 h, change = -39.48 %
Heating inputs: metal 100 nm, insulator 500 nm, 0.3 W/(m K), Ea=0.9 eV
Joule heating = 0.667 K; kappa change = 2.02 %
At 378 K (only D and T changed): L^2/kappa = 212.4 years
Elastic strain scale, critical stress/B = 0.50 %
\end{verbatim}
